**Froissart doublets in noisy Padé approximants and their removal by SVD rank reduction**

For $f=p/q=\sum_j w_j/(1-\lambda_j z)$ with $r$ poles and coefficients $c_k+\varepsilon\eta_k$, the approximant $[m/n]=a/b$ with $m=n-1$ obeys $aq-pb=\varepsilon T_{m+r}[q\eta b]$ ($T_N$ truncates at degree $N$), and to leading order $a/b=f+\varepsilon t/(sq^2)$, where $t/s$ is the $[m+r/n-r]$ approximant of $g=q^2\eta$. The program asserts rank $r$ and cancellation for exact data, this identity at finite $\varepsilon$, and the first-order spurious poles $\zeta$, residues $R$, zero offsets $-R/f(\zeta)$ and true-pole shifts, with a deviation linear in $\varepsilon$. For a two-oscillator polarizability with coefficients rounded to four decimals it asserts Weyl's bound, the damage width, the divergence law of $C_6$, the reduction to $[1/2]$ at threshold $\tau$, and the first-order error of $C_6$. It also asserts that truncation at fixed degree leaves an extra pole, that a weak true line in exact coefficients is deleted at the $\tau$ of four-decimal data, that a Gaussian ensemble has on average $(n-r)/2$ poles in $|z|<1$, and that for a continuum the exact approximant equals the Gauss–Legendre rule with a positive, decreasing error. The output shows a $[2/3]$ doublet at $z=-0.9605$ with residue $-2.09\times10^{-5}$ bohr³, and $C_6=10.74976$ against $10.75$ Ha bohr⁶ after reduction. The ensemble medians of the true-pole error and the fractions of approximants with at least one real pole at $z<0$ are printed without assertion.

## Program and output

```python
# Froissart doublets in Pade approximants and their removal by SVD rank reduction.
# alpha(omega)=sum f_j/(om_j^2-omega^2), z=(omega/om0)^2, f(z)=p/q=sum c_k z^k, r poles,
# w_j=f_j/om_j^2, lam_j=om0^2/om_j^2. Data c_k+eps*eta_k, [m/n]=a/b, m=n-1, C b=0,
# C_ij=c_{m+i-j}. Claims: a q-p b=eps*T_{m+r}[q eta b] exactly; a/b=f+eps*t/(s q^2)+O(eps^2)
# with t/s=[m+r/n-r] of g=q^2 eta; spurious residue R=O(eps), zero at zeta-R/f(zeta);
# lowering the degree to the number of singular values above tau removes these poles.
# Hartree atomic units; polynomials are stored in ascending order.
import numpy as np, sympy as sp, mpmath as mp
from numpy.polynomial.polynomial import polyval as pv
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.interpolate import pade as scipy_pade
from scipy.constants import physical_constants
mp.mp.dps = 60
eV = physical_constants['Hartree energy in eV'][0]
def cmat(c, m, n): return [[c[m+i-j] if m+i-j >= 0 else 0 for j in range(n+1)] for i in range(1, n+1)]
def sv(c, m, n): return np.linalg.svd(np.array(cmat(c, m, n), float), compute_uv=False)
def pade(c, m, n):
    b = np.linalg.svd(np.array(cmat(c, m, n), float))[2][-1]
    return np.convolve(c[:m+1], b)[:m+1], b
def robust(c, m, n, tau):
    while True:
        rho = int(np.sum(sv(c, m, n) > tau))
        if rho == n: return m, n
        m, n = m-(n-rho), rho
def conv(x, y): return [sum(x[i]*y[k-i] for i in range(len(x)) if 0 <= k-i < len(y)) for k in range(len(x)+len(y)-1)]
def pade_mp(c, m, n):
    C = mp.matrix(cmat(c, m, n))
    b = [mp.mpf(1)] + list(mp.lu_solve(C[:, 1:n+1], -C[:, 0]))
    return conv(c[:m+1], b)[:m+1], b
ev = lambda c, z: sum(ck*z**k for k, ck in enumerate(c))
der = lambda c: [k*ck for k, ck in enumerate(c)][1:]
roots = lambda c: mp.polyroots(c[::-1], maxsteps=2000, extraprec=400)
near = lambda xs, x0: min(xs, key=lambda x: abs(x-x0))
row = lambda xs, f: ' '.join(f % float(x) for x in xs)

# exact data: moments, rank, null space
Z = sp.symbols('z'); Q = sp.Rational
om, fs, om0 = [Q(1, 2), Q(1)], [Q(1), Q(1)], Q(2, 5)
w = [f/o**2 for f, o in zip(fs, om)]; lam = [om0**2/o**2 for o in om]; r = 2
cex = [sum(a*l**k for a, l in zip(w, lam)) for k in range(24)]
alpha = sum(f/(o**2-om0**2*Z) for f, o in zip(fs, om))
ser = sp.series(alpha, Z, 0, 8).removeO()
assert all(ser.coeff(Z, k) == cex[k] for k in range(8))
qs = sp.expand((1-lam[0]*Z)*(1-lam[1]*Z)); ps = sp.expand(sp.cancel(alpha*qs))
for n in range(2, 7):
    C = sp.Matrix(cmat(cex, n-1, n)); assert C.rank() == r
    for v in C.nullspace():
        assert sp.rem(ev(list(v), Z), qs, Z) == 0
        assert sp.cancel(ev(conv(cex[:n], list(v))[:n], Z)/ev(list(v), Z)-alpha) == 0
M = lambda x: mp.mpf(int(x.p))/int(x.q)
cm = [M(x) for x in cex]; cf = np.array([float(x) for x in cex])
q = [M(qs.coeff(Z, k)) for k in range(3)]; p = [M(ps.coeff(Z, k)) for k in range(2)]
f = lambda z: ev(p, z)/ev(q, z); q2 = conv(q, q)
zt = [1/M(l) for l in lam]; rho = [-M(a)*z for a, z in zip(w, zt)]; o0 = float(om0)
print("om_j (Ha):", row(om, '%.2f'), "| f_j:", row(fs, '%.1f'), "| om0 (Ha): %.2f" % o0)
print("w_j (bohr^3):", row(w, '%.2f'), "| lam_j:", row(lam, '%.2f'), "| true poles z_j:", row(zt, '%.4f'))
print("p (bohr^3):", row(p, '%.4f'), "| q:", row(q, '%.4f'))
print("q^2:", row(q2, '%.6f'), "| true residues (bohr^3):", row(rho, '%.4f'))

# general theory on [5/6] with random noise
rng = np.random.default_rng(1)
eta = [mp.mpf(float(x)) for x in rng.standard_normal(12)]
e = mp.mpf('0.01'); a, b = pade_mp([x+e*y for x, y in zip(cm, eta)], 5, 6)
lhs = [x-y for x, y in zip(conv(a, q), conv(p, b))]; rhs = [e*x for x in conv(conv(q, eta), b)[:12]]
assert max(abs(x-y) for x, y in zip(lhs, rhs[:8])) < 1e-40 and max(abs(x) for x in rhs[8:]) < 1e-40
assert max(abs(x) for x in lhs) > 1e-4
t, s = pade_mp(conv(q2, eta)[:12], 7, 4); devs = []
for e in [mp.mpf(10)**-10, mp.mpf(10)**-12]:
    a, b = pade_mp([x+e*y for x, y in zip(cm, eta)], 5, 6); pb, za = roots(b), roots(a); d = []
    for z0 in roots(s):
        z = near(pb, z0); R1 = e*ev(t, z0)/(ev(der(s), z0)*ev(q, z0)**2)
        d += [abs(z/z0-1), abs(ev(a, z)/ev(der(b), z)/R1-1), abs((near(za, z)-z)/(-R1/f(z0))-1)]
    for z0, rj in zip(zt, rho):
        d.append(abs((near(pb, z0)-z0)/(e*ev(t, z0)/ev(s, z0)/(ev(der(q), z0)**2*rj))-1))
    devs.append(max(d))
assert devs[1] < 1e-5 and abs(devs[0]/devs[1]/100-1) < 0.05
print("[5/6] max rel. deviation from first order, eps=1e-10, 1e-12:", row(devs, '%.2e'))

# worked example: moments rounded to four decimals
eps = mp.mpf(10)**-4
cr = [mp.nint(x/eps)*eps for x in cm[:6]]; et = [(x-y)/eps for x, y in zip(cr, cm)]
crf = np.array([float(x) for x in cr]); g = conv(q2, et)[:6]
print("exact c_0..5 (bohr^3):", row(cm[:6], '%.7f'))
print("rounded c_0..5 (bohr^3):", row(cr, '%.4f'), "| eps = %.0e" % eps)
print("eta_0..5 (bohr^3):", row(et, '%.6f')); print("g_0..5 (bohr^3):", row(g, '%.6f'))
s0, s1 = sv(cf, 2, 3), sv(crf, 2, 3); nE = float(eps)*sv(et, 2, 3)[0]; tau = float(eps)*0.5*np.sqrt(12)
assert np.all(abs(s1-s0) <= nE+1e-14) and nE < tau < s0[1]-nE and s1[2] > 1e-6
print("sigma exact:", row(s0, '%.3e'), "| sigma noisy:", row(s1, '%.3e'), "(bohr^3)")
print("eps*||E|| = %.3e, tau = %.3e (bohr^3)" % (nE, tau))
a, b = pade_mp(cr, 2, 3); P, Qd = scipy_pade(crf, 3, 2)
assert abs(P(0.3)/Qd(0.3)-ev(a, 0.3)/ev(b, 0.3)) < 1e-9
print("[2/3] a (bohr^3):", row(a, '%.6f'), "| b:", row(b, '%.6f'))
z1 = g[4]/g[5]; s = [1, -1/z1]; t = conv(g, s)[:5]; R1 = eps*ev(t, z1)/(s[1]*ev(q, z1)**2)
pb = sorted(mp.re(x) for x in roots(b)); zeta = near(pb, z1)
R = ev(a, zeta)/ev(der(b), zeta); off = mp.re(near(roots(a), zeta))-zeta
assert zeta < 0 and abs(zeta/z1-1) < 1e-2 and abs(R/R1-1) < 2e-2 and abs(off/(-R/f(zeta))-1) < 1e-2
print("[2/3] poles z:", row(pb, '%.6f'))
print("first order: s_1 = %.5f, t_3 t_4 = %s, t(zeta) = %.4f (bohr^3), q(zeta) = %.4f" % (s[1], row(t[3:], '%.4f'), ev(t, z1), ev(q, z1)))
print("doublet pole: exact %.6f, first order g4/g5 %.6f" % (zeta, z1))
print("doublet residue (bohr^3): exact %.4e, first order %.4e" % (R, R1))
print("f(zeta) = %.4f bohr^3; zero-pole offset: exact %.4e, -R/f %.4e" % (f(zeta), off, -R/f(zeta)))
err = lambda z: ev(a, z)/ev(b, z)-f(z)
width = sum(brentq(lambda x: float(abs(err(zeta+sg*x)))-0.01, 1e-6, 0.1, xtol=1e-12) for sg in (1, -1))
assert abs(width/float(2*abs(R)/0.01)-1) < 1e-2 and abs(err(0.5)) < 1e-3
print("width in z around the doublet with |error|>0.01 bohr^3: %.4e, 2|R|/0.01 = %.4e" % (width, 2*abs(R)/0.01))
print("[2/3] error at z=0.5: %.2e bohr^3" % err(0.5))
C6 = float(Q(3, 2)*sum(fi*fj/(oi*oj*(oi+oj)) for fi, oi in zip(fs, om) for fj, oj in zip(fs, om)))
cp = lambda h: 3/np.pi*quad(lambda u: float(h(-u*u/o0**2)), 0, np.inf, epsabs=1e-12, epsrel=1e-12, limit=300)[0]
assert abs(cp(lambda z: f(z)**2)-C6) < 1e-9
u0 = M(om0)*mp.sqrt(-zeta); Ru = -R*M(om0)**2/(2*u0)
al = lambda u: ev(a, -u*u/M(om0)**2)/ev(b, -u*u/M(om0)**2)
d1, d2 = mp.mpf(10)**-12, mp.mpf(10)**-8
I = 3/mp.pi*mp.quad(lambda x: (al(u0+mp.exp(x))**2+al(u0-mp.exp(x))**2)*mp.exp(x), mp.linspace(mp.log(d1), mp.log(d2), 5))
Ip = 6/mp.pi*Ru**2*(1/d1-1/d2); assert abs(I/Ip-1) < 1e-6
print("u0 = %.5f Ha = %.3f eV, R_u = %.4e bohr^3 Ha" % (u0, u0*eV, Ru))
print("C6 London = %.5f Ha bohr^6" % C6)
print("[2/3] C6 from 1e-12<|u-u0|<1e-8 Ha: quad %.4f, formula %.4f Ha bohr^6" % (I, Ip))
print("half-window at which the doublet adds 1%% of C6: %.2e Ha" % (6/mp.pi*Ru**2/(0.01*C6)))
m, n = robust(crf, 2, 3, tau); assert (m, n) == (1, 2)
ar, br = pade_mp(cr, m, n); pr = sorted(mp.re(x) for x in roots(br))
sh = [eps*ev(g[:4], z)/(ev(der(q), z)**2*rj) for z, rj in zip(zt, rho)]
assert all(abs((x-z)/y-1) < 3e-2 for x, z, y in zip(pr, zt, sh))
C6r = cp(lambda z: (ev(ar, z)/ev(br, z))**2); dC6 = cp(lambda z: 2*f(z)*eps*ev(g[:4], z)/ev(q, z)**2)
assert abs((C6r-C6)/dC6-1) < 2e-2
print("reduced to [%d/%d]; its sigma (bohr^3):" % (m, n), row(sv(crf, m, n), '%.3e'))
print("[1/2] a (bohr^3):", row(ar, '%.6f'), "| b:", row(br, '%.6f'), "| poles z:", row(pr, '%.6f'))
print("pole shifts:", row([x-z for x, z in zip(pr, zt)], '%.3e'), "| first order:", row(sh, '%.3e'))
omr = [o0*mp.sqrt(x) for x in pr]
print("[1/2] resonances (Ha):", row(omr, '%.6f'), "| (eV):", row([x*eV for x in omr], '%.4f'))
print("[1/2] C6 = %.5f, error %.3e, first order %.3e Ha bohr^6" % (C6r, C6r-C6, dC6))

# limits: truncation without degree reduction; a weak true line
V0 = np.linalg.svd(np.array(cmat(crf, 2, 3)))[2][2:].T; bt = V0@V0[0]; bt /= bt[0]
at = np.convolve(crf[:3], bt)[:3]; zk = -float(sum(x*x for x in q)/(-(q[0]*q[1]+q[1]*q[2])))
zx = near(np.roots(bt[::-1]), zk).real; Rx = pv(zx, at)/pv(zx, der(bt))
assert abs(zx/zk-1) < 1e-2 and 0 < abs(Rx) < 1e-2
print("truncated, degree kept: extra pole %.4f (predicted %.4f), residue %.2e bohr^3" % (zx, zk, Rx))
om3, f3 = 0.8, 1e-4; z3 = (om3/o0)**2; cw = cf[:6]+f3/om3**2*z3**-np.arange(6.)
assert abs(near(np.roots(pade(cw, 2, 3)[1][::-1]), z3)-z3) < 1e-4 and robust(cw, 2, 3, tau) == (1, 2)
print("weak line om=%.1f Ha f=%.0e: z=%.2f, residue %.2e, sigma_3 %.2e bohr^3, deleted" % (om3, f3, z3, -f3/om3**2*z3, sv(cw, 2, 3)[2]))

# Gaussian ensemble
N, e, tg = 400, 1e-6, 1e-4; fr = []
print("ensemble: N=%d, eps=%.0e, tau=%.0e bohr^3" % (N, e, tg))
for n in (3, 6, 12):
    cnt, neg, res, e_raw, e_rob = [], [], [], [], []
    for _ in range(N):
        h = rng.standard_normal(2*n); c = cf[:2*n]+e*h; assert e*sv(h, n-1, n)[0] < tg
        an, bn = pade(c, n-1, n); z = np.roots(bn[::-1]); zi = z[abs(z) < 1]
        cnt.append(len(zi)); neg.append(np.any((abs(z.imag) < 1e-9) & (z.real < 0)))
        res += list(abs(pv(zi, an)/pv(zi, der(bn)))/e)
        assert robust(c, n-1, n, tg) == (1, 2)
        zr = np.roots(pade(c, 1, 2)[1][::-1]); assert np.all(abs(zr) > 1.5)
        e_raw.append(min(abs(z-float(zt[0])))/e); e_rob.append(min(abs(zr-float(zt[0])))/e)
    assert abs(np.mean(cnt)-(n-r)/2) < 4*np.std(cnt)/np.sqrt(N) and np.median(res) < 100
    fr.append(np.mean(np.array(cnt) > 0))
    print("n=%d: mean poles in |z|<1 %.2f (theory %.1f), P(>=1) %.3f, P(pole z<0) %.3f" % (n, np.mean(cnt), (n-r)/2, fr[-1], np.mean(neg)))
    print("  median |R|/eps %.3f; median |dz_1|/eps raw %.2f, reduced %.2f (bohr^-3)" % (np.median(res), np.median(e_raw), np.median(e_rob)))
assert fr[0] < fr[1] <= fr[2] and fr[2] > 0.95

# continuum, static value 1 bohr^3: exact data converge, rounded data stall
L = mp.mpf(16)/25; cc = [L**k/(k+1) for k in range(20)]; F = lambda z: -mp.log(1-L*z)/(L*z)
cn = np.round([float(x) for x in cc], 6); ex = {-1.0: [], 0.9: []}; no = []
for n in range(1, 11):
    a, b = pade_mp(cc, n-1, n); x, wt = np.polynomial.legendre.leggauss(n)
    for z in ex:
        val = ev(a, mp.mpf(z))/ev(b, mp.mpf(z)); ex[z].append(F(mp.mpf(z))-val)
        assert abs(val-np.sum(wt/2/(1-float(L)*(x+1)/2*z))) < 1e-12
    an, bn = pade(cn, n-1, n); no.append(abs(float(F(mp.mpf(-1)))-pv(-1., an)/pv(-1., bn)))
for z in ex: assert all(x > y > 0 for x, y in zip(ex[z], ex[z][1:]))
assert no[-1] > 100*ex[-1.0][-1]
print("continuum lam_max=%.2f, cut from z=%.4f; errors at z=-1 (bohr^3), n=2,4,6,8,10" % (L, 1/L))
print("  exact data:", row(ex[-1.0][1::2], '%.1e')); print("  6-decimal data:", row(no[1::2], '%.1e'))
print("  sigma of [9/10] (bohr^3):", row(sv(cn, 9, 10), '%.0e'))
z = np.roots(pade(cn, 9, 10)[1][::-1]); offc = int(np.sum((abs(z.imag) > 1e-9) | (z.real < 1)))
m, n = robust(cn, 9, 10, 1e-4); an, bn = pade(cn, m, n); zr = np.roots(bn[::-1])
assert offc >= 1 and n < 10 and np.all(abs(zr.imag) < 1e-9) and np.all(zr.real > 1)
print("  [9/10] poles off the real axis or with Re z below one: %d; tau=1e-4 gives [%d/%d], poles" % (offc, m, n), row(np.sort(zr.real), '%.3f'))
print("  reduced error at z=-1, 0.9 (bohr^3):", row([F(mp.mpf(x))-pv(x, an)/pv(x, bn) for x in (-1., 0.9)], '%.1e'))
print("done: every assertion held")
```

Running it gives:

```
om_j (Ha): 0.50 1.00 | f_j: 1.0 1.0 | om0 (Ha): 0.40
w_j (bohr^3): 4.00 1.00 | lam_j: 0.64 0.16 | true poles z_j: 1.5625 6.2500
p (bohr^3): 5.0000 -1.2800 | q: 1.0000 -0.8000 0.1024
q^2: 1.000000 -1.600000 0.844800 -0.163840 0.010486 | true residues (bohr^3): -6.2500 -6.2500
[5/6] max rel. deviation from first order, eps=1e-10, 1e-12: 8.96e-08 8.96e-10
exact c_0..5 (bohr^3): 5.0000000 2.7200000 1.6640000 1.0526720 0.6717440 0.4296016
rounded c_0..5 (bohr^3): 5.0000 2.7200 1.6640 1.0527 0.6717 0.4296 | eps = 1e-04
eta_0..5 (bohr^3): 0.000000 0.000000 0.000000 0.280000 -0.440000 -0.015872
g_0..5 (bohr^3): 0.000000 0.000000 -0.000000 0.280000 -0.888000 0.924672
sigma exact: 7.243e+00 2.280e-01 2.310e-16 | sigma noisy: 7.243e+00 2.280e-01 6.274e-05 (bohr^3)
eps*||E|| = 6.416e-05, tau = 1.732e-04 (bohr^3)
[2/3] a (bohr^3): 5.000000 3.926935 -1.331552 | b: 1.000000 0.241387 -0.730425 0.106478
[2/3] poles z: -0.960466 1.562566 6.257796
first order: s_1 = 1.04130, t_3 t_4 = 0.2800 -0.5964, t(zeta) = -0.7553 (bohr^3), q(zeta) = 1.8627
doublet pole: exact -0.960466, first order g4/g5 -0.960341
doublet residue (bohr^3): exact -2.0918e-05, first order -2.0905e-05
f(zeta) = 3.3440 bohr^3; zero-pole offset: exact 6.2552e-06, -R/f 6.2553e-06
width in z around the doublet with |error|>0.01 bohr^3: 4.1838e-03, 2|R|/0.01 = 4.1836e-03
[2/3] error at z=0.5: -3.82e-07 bohr^3
u0 = 0.39201 Ha = 10.667 eV, R_u = 4.2689e-06 bohr^3 Ha
C6 London = 10.75000 Ha bohr^6
[2/3] C6 from 1e-12<|u-u0|<1e-8 Ha: quad 34.8001, formula 34.8001 Ha bohr^6
half-window at which the doublet adds 1% of C6: 3.24e-10 Ha
reduced to [1/2]; its sigma (bohr^3): 6.813e+00 1.738e-01
[1/2] a (bohr^3): 5.000000 -1.280760 | b: 1.000000 -0.800152 0.102483 | poles z: 1.562426 6.245257
pole shifts: -7.419e-05 -4.743e-03 | first order: -7.417e-05 -4.747e-03
[1/2] resonances (Ha): 0.499988 0.999620 | (eV): 13.6054 27.2011
[1/2] C6 = 10.74976, error -2.372e-04, first order -2.374e-04 Ha bohr^6
truncated, degree kept: extra pole -1.8721 (predicted -1.8715), residue -1.78e-04 bohr^3
weak line om=0.8 Ha f=1e-04: z=4.00, residue -6.25e-04, sigma_3 1.59e-07 bohr^3, deleted
ensemble: N=400, eps=1e-06, tau=1e-04 bohr^3
n=3: mean poles in |z|<1 0.54 (theory 0.5), P(>=1) 0.537, P(pole z<0) 0.772
  median |R|/eps 0.018; median |dz_1|/eps raw 1.79, reduced 2.23 (bohr^-3)
n=6: mean poles in |z|<1 1.96 (theory 2.0), P(>=1) 0.818, P(pole z<0) 0.490
  median |R|/eps 0.054; median |dz_1|/eps raw 1.32, reduced 2.42 (bohr^-3)
n=12: mean poles in |z|<1 4.91 (theory 5.0), P(>=1) 0.980, P(pole z<0) 0.615
  median |R|/eps 0.058; median |dz_1|/eps raw 2.24, reduced 2.50 (bohr^-3)
continuum lam_max=0.64, cut from z=1.5625; errors at z=-1 (bohr^3), n=2,4,6,8,10
  exact data: 2.5e-04 6.0e-08 1.4e-11 3.2e-15 7.5e-19
  6-decimal data: 2.5e-04 1.1e-06 1.7e-06 2.1e-06 1.8e-06
  sigma of [9/10] (bohr^3): 1e+00 5e-02 2e-03 6e-05 2e-06 1e-06 1e-06 7e-07 5e-07 3e-07
  [9/10] poles off the real axis or with Re z below one: 5; tau=1e-4 gives [2/3], poles 1.760 3.119 13.808
  reduced error at z=-1, 0.9 (bohr^3): 4.5e-06 1.9e-04
done: every assertion held
```
